# Photon Numbers and Shot Noise at 193 nm and 13.5 nm: verification in Python

```python
"""
Result under test: at equal incident energy per area, the mean photon numbers
at two vacuum wavelengths are in the ratio of the wavelengths,
    N = D A lambda / (h c),   N(193 nm) / N(13.5 nm) = 193 / 13.5 = 14.3,
and the relative Poisson noise is in the inverse square-root ratio.
D: energy dose, A: area, N: mean number of incident photons.
The program also follows absorbed photons and acids, and sizes neglected effects.
"ArF" labels the 193 nm exposure, "EUV" the 13.5 nm exposure.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import erf, ndtr

rng = np.random.default_rng(12345)

# Inputs; material and source data are rough typical values.
wavelength = {"ArF": 193.0, "EUV": 13.5}       # nm
dose = 10.0                                    # mJ/cm2
side = 20.0                                    # nm
alpha = {"ArF": 1.2, "EUV": 5.0}               # absorption, 1/um
thickness = {"ArF": 100.0, "EUV": 40.0}        # nm
acid_yield = {"ArF": 0.3, "EUV": 3.0}          # acids per absorbed photon
generator_density = 0.3                        # acid generators per nm3
pulse_length = {"ArF": 100e-9, "EUV": 50e-9}   # s
pulses = {"ArF": 40, "EUV": 1}                 # one EUV pulse: worst case
arf_linewidth_pm = 0.3                         # FWHM
euv_bandwidth = 0.02                           # relative FWHM
numerical_aperture = {"ArF": 1.35, "EUV": 0.33}
index_resist = {"ArF": 1.7, "EUV": 1.0}
index_water = 1.44
blur = 5.0                                     # nm, Gaussian width
labels = ("ArF", "EUV")


def photon_energy(lam_nm):
    return const.h * const.c / (lam_nm * 1e-9)


def absorbed_fraction(alpha_um, path_nm):
    return 1.0 - np.exp(-alpha_um * path_nm * 1e-3)


# Main chain; acid numbers and acid noise leave out generator depletion.
area = side**2
energy_on_area = dose * 1e-3 / 1e14 * area     # J; 1 cm2 = 1e14 nm2
energy = {k: photon_energy(wavelength[k]) for k in labels}
incident = {k: energy_on_area / energy[k] for k in labels}
fraction = {k: absorbed_fraction(alpha[k], thickness[k]) for k in labels}
absorbed = {k: incident[k] * fraction[k] for k in labels}
acids = {k: absorbed[k] * acid_yield[k] for k in labels}
acid_relvar = {"ArF": 1 / acids["ArF"],
               "EUV": (1 + 1 / acid_yield["EUV"]) / absorbed["EUV"]}
ratio = wavelength["ArF"] / wavelength["EUV"]

# Test: photon energy from the Hartree energy, Bohr radius and fine structure.
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
energy_atomic = {k: hartree * 2 * np.pi * bohr
                 / (const.fine_structure * wavelength[k] * 1e-9) for k in labels}
for k in labels:
    assert abs(energy_atomic[k] / energy[k] - 1) < 1e-7

# Test: spend one energy budget photon by photon on randomly chosen cells.
cells = 20000
budget = 20 * cells * energy_atomic["EUV"]
sample_mean, sample_noise = {}, {}
for k in labels:
    total = int(budget / energy_atomic[k])
    counts = np.bincount(rng.integers(0, cells, total), minlength=cells)
    sample_mean[k] = counts.mean()
    sample_noise[k] = counts.std() / counts.mean()
sampled_noise_ratio = sample_noise["EUV"] / sample_noise["ArF"]
assert abs(sample_mean["ArF"] / sample_mean["EUV"] / ratio - 1) < 1e-4
# The sampling error of the noise ratio is about 0.7 percent.
assert abs(sampled_noise_ratio / np.sqrt(ratio) - 1) < 0.03

# Test: exponential absorption from many thin layers.
for k in labels:
    light, layers = 1.0, 20000
    for _ in range(layers):
        light -= light * alpha[k] * 1e-3 * thickness[k] / layers
    assert abs((1 - light) / fraction[k] - 1) < 1e-4

# Test: acid noise from elementary events, at a small mean photon number.
samples, test_mean = 400000, 50.0
photons = rng.poisson(test_mean, samples)
acid_euv = rng.poisson(acid_yield["EUV"] * photons)
acid_arf = rng.binomial(photons, acid_yield["ArF"])
relvar_euv = acid_euv.var() / acid_euv.mean()**2
relvar_arf = acid_arf.var() / acid_arf.mean()**2
assert abs(relvar_euv * test_mean / (1 + 1 / acid_yield["EUV"]) - 1) < 0.02
assert abs(relvar_arf * test_mean * acid_yield["ArF"] - 1) < 0.02

# Test: chaotic light; each mode has a geometric photon distribution.
modes_test, per_mode, keep = 8, 5.0, 0.3
chaotic = np.zeros(samples, dtype=np.int64)
for _ in range(modes_test):
    chaotic += rng.geometric(1 / (1 + per_mode), samples) - 1
for counts, mean in ((chaotic, modes_test * per_mode),
                     (rng.binomial(chaotic, keep), keep * modes_test * per_mode)):
    relvar = counts.var() / counts.mean()**2
    assert abs(relvar / (1 / mean + 1 / modes_test) - 1) < 0.02

# Test: coherence time of a Gaussian line of unit FWHM, from its spectrum.
coherence_factor = np.sqrt(2 * np.log(2) / np.pi)
nu = np.linspace(-3, 3, 1201)
spectrum = np.exp(-4 * np.log(2) * nu**2)
spectrum /= trapezoid(spectrum, nu)
tau = np.linspace(0, 4, 801)
gamma = trapezoid(spectrum * np.cos(2 * np.pi * tau[:, None] * nu), nu, axis=1)
duration = 100.0
intensity_relvar = 2 / duration**2 * trapezoid((duration - tau) * gamma**2, tau)
# Pulse ends change this result by less than one percent at this duration.
assert abs(intensity_relvar * duration / coherence_factor - 1) < 0.01

# Speckle for the example
width_hz = {"ArF": const.c * arf_linewidth_pm * 1e-12
            / (wavelength["ArF"] * 1e-9)**2,
            "EUV": const.c * euv_bandwidth / (wavelength["EUV"] * 1e-9)}
coherence = {k: coherence_factor / width_hz[k] for k in labels}
modes = {k: pulses[k] * pulse_length[k] / coherence[k] for k in labels}
incident_noise = {k: np.sqrt(1 / incident[k] + 1 / modes[k]) for k in labels}
acid_noise = {k: np.sqrt(acid_relvar[k] + 1 / modes[k]) for k in labels}

# Finite EUV band: Gaussian energy spectrum in frequency, mean of 1/frequency.
sigma_band = euv_bandwidth / np.sqrt(8 * np.log(2))
freq = np.linspace(1 - 8 * sigma_band, 1 + 8 * sigma_band, 4001)
weight = np.exp(-0.5 * ((freq - 1) / sigma_band)**2)
band_shift = trapezoid(weight / freq, freq) / trapezoid(weight, freq) - 1
assert abs(band_shift / sigma_band**2 - 1) < 0.01

# Oblique path at the edge of the lens aperture
path_factor = {k: 1 / np.sqrt(1 - (numerical_aperture[k] / index_resist[k])**2)
               for k in labels}
oblique_fraction = {k: absorbed_fraction(alpha[k], thickness[k] * path_factor[k])
                    for k in labels}


def reflected_fraction(aperture):
    """Match electric and magnetic fields at water/resist, s polarization."""
    q_water = np.sqrt(index_water**2 - aperture**2)
    q_resist = np.sqrt(index_resist["ArF"]**2 - aperture**2)
    r, t = np.linalg.solve([[-1, 1], [q_water, q_resist]], [1, q_water])
    assert abs(r - (q_water - q_resist) / (q_water + q_resist)) < 1e-12
    assert abs(r**2 + q_resist / q_water * t**2 - 1) < 1e-12
    return r**2


reflect_normal = reflected_fraction(0.0)
reflect_edge = reflected_fraction(numerical_aperture["ArF"])

# Blur: variance factor per direction, closed form against quadrature.
blur_factor = (erf(side / (2 * blur)) - 2 * blur / (side * np.sqrt(np.pi))
               * (1 - np.exp(-side**2 / (4 * blur**2))))
blur_quad = quad(lambda x: (ndtr((x + side / 2) / blur)
                            - ndtr((x - side / 2) / blur))**2,
                 -side / 2 - 10 * blur, side / 2 + 10 * blur, limit=200)[0] / side
assert abs(blur_quad - blur_factor) < 1e-7

generator_use = {k: acids[k] / (area * thickness[k] * generator_density)
                 for k in labels}

# Output
print(f"dose {dose:.1f} mJ/cm2; square side {side:.1f} nm")
print(f"energy on square {energy_on_area / const.e:.4e} eV")
print(f"incident photon ratio ArF/EUV {ratio:.3f}")
print(f"shot-noise ratio EUV/ArF {np.sqrt(ratio):.3f}")
print(f"sampled shot-noise ratio {sampled_noise_ratio:.2f}")
print(f"EUV dose for equal incident photons {dose * ratio:.1f} mJ/cm2")
for k in labels:
    print(f"{k}: wavelength {wavelength[k]:.1f} nm")
    print(f"{k}: photon energy {energy[k] / const.e:.3f} eV")
    print(f"{k}: incident photons {incident[k]:.0f}"
          f" = {incident[k] / area:.2f} per nm2")
    print(f"{k}: incident shot noise {100 / np.sqrt(incident[k]):.3f} %")
    print(f"{k}: alpha {alpha[k]:.1f} /um, film {thickness[k]:.0f} nm")
    print(f"{k}: absorbed fraction {fraction[k]:.4f}")
    print(f"{k}: absorbed photons {absorbed[k]:.0f}")
    print(f"{k}: absorbed shot noise {100 / np.sqrt(absorbed[k]):.2f} %")
    print(f"{k}: acids per absorbed photon {acid_yield[k]:.1f}")
    print(f"{k}: acids {acids[k]:.0f}")
    print(f"{k}: acid noise, no speckle {100 * np.sqrt(acid_relvar[k]):.2f} %")
print(f"absorbed photon ratio ArF/EUV {absorbed['ArF'] / absorbed['EUV']:.2f}")
print(f"acid ratio ArF/EUV {acids['ArF'] / acids['EUV']:.3f}")
print("acid-noise ratio EUV/ArF, no speckle "
      f"{np.sqrt(acid_relvar['EUV'] / acid_relvar['ArF']):.2f}")
print(f"ArF linewidth {arf_linewidth_pm:.1f} pm; EUV band {100*euv_bandwidth:.0f} %")
for k in labels:
    print(f"{k}: {pulses[k]} pulse(s) of {pulse_length[k] * 1e9:.0f} ns,"
          f" coherence time {coherence[k]:.2e} s")
    print(f"{k}: modes {modes[k]:.2e}, speckle {100 / np.sqrt(modes[k]):.3f} %")
    print(f"{k}: noise with speckle: incident {100 * incident_noise[k]:.3f} %,"
          f" acids {100 * acid_noise[k]:.2f} %")
    print(f"{k}: edge-ray path factor {path_factor[k]:.3f},"
          f" absorbed fraction {oblique_fraction[k]:.4f}")
    print(f"{k}: acid generator used, linear estimate {generator_use[k]:.3f}")
print("incident-noise ratio EUV/ArF with speckle "
      f"{incident_noise['EUV'] / incident_noise['ArF']:.2f}")
print("acid-noise ratio EUV/ArF with speckle "
      f"{acid_noise['EUV'] / acid_noise['ArF']:.2f}")
print(f"EUV photon-count shift from bandwidth {100 * band_shift:.4f} %")
print(f"ratio with laser line at 193.37 nm {193.37 / wavelength['EUV']:.3f}")
print(f"ArF reflection: normal {100 * reflect_normal:.2f} %,"
      f" edge ray (s) {100 * reflect_edge:.1f} %")
print(f"blur {blur:.1f} nm: shot-noise std factor {blur_factor:.3f}")
print(f"acid generator density {generator_density:.1f} per nm3")
print("PASS")
```

Output:

```
dose 10.0 mJ/cm2; square side 20.0 nm
energy on square 2.4966e+05 eV
incident photon ratio ArF/EUV 14.296
shot-noise ratio EUV/ArF 3.781
sampled shot-noise ratio 3.79
EUV dose for equal incident photons 143.0 mJ/cm2
ArF: wavelength 193.0 nm
ArF: photon energy 6.424 eV
ArF: incident photons 38863 = 97.16 per nm2
ArF: incident shot noise 0.507 %
ArF: alpha 1.2 /um, film 100 nm
ArF: absorbed fraction 0.1131
ArF: absorbed photons 4395
ArF: absorbed shot noise 1.51 %
ArF: acids per absorbed photon 0.3
ArF: acids 1318
ArF: acid noise, no speckle 2.75 %
EUV: wavelength 13.5 nm
EUV: photon energy 91.840 eV
EUV: incident photons 2718 = 6.80 per nm2
EUV: incident shot noise 1.918 %
EUV: alpha 5.0 /um, film 40 nm
EUV: absorbed fraction 0.1813
EUV: absorbed photons 493
EUV: absorbed shot noise 4.50 %
EUV: acids per absorbed photon 3.0
EUV: acids 1478
EUV: acid noise, no speckle 5.20 %
absorbed photon ratio ArF/EUV 8.92
acid ratio ArF/EUV 0.892
acid-noise ratio EUV/ArF, no speckle 1.89
ArF linewidth 0.3 pm; EUV band 2 %
ArF: 40 pulse(s) of 100 ns, coherence time 2.75e-10 s
ArF: modes 1.45e+04, speckle 0.829 %
ArF: noise with speckle: incident 0.972 %, acids 2.88 %
ArF: edge-ray path factor 1.645, absorbed fraction 0.1792
ArF: acid generator used, linear estimate 0.110
EUV: 1 pulse(s) of 50 ns, coherence time 1.50e-15 s
EUV: modes 3.34e+07, speckle 0.017 %
EUV: noise with speckle: incident 1.918 %, acids 5.20 %
EUV: edge-ray path factor 1.059, absorbed fraction 0.1909
EUV: acid generator used, linear estimate 0.308
incident-noise ratio EUV/ArF with speckle 1.97
acid-noise ratio EUV/ArF with speckle 1.81
EUV photon-count shift from bandwidth 0.0072 %
ratio with laser line at 193.37 nm 14.324
ArF reflection: normal 0.69 %, edge ray (s) 12.0 %
blur 5.0 nm: shot-noise std factor 0.718
acid generator density 0.3 per nm3
PASS
```
